# Inverse-square diffusion mapped to the heat equation by cumulative dose

## Part 1. The exchange of position and dose

### A weak ripple

Take a dopant of almost uniform concentration $\bar c$ carrying a weak ripple,

$$c(x,t)=\bar c+\varepsilon\,e^{-\gamma t}\cos kx,\qquad \varepsilon\ll\bar c .$$

Let the diffusivity be $D=K/c^2$ with constant $K$. To first order in $\varepsilon$ it may be replaced by $K/\bar c^2$, because the gradient it multiplies is already of first order. The diffusion equation then gives

$$\gamma=\frac{K}{\bar c^{2}}\,k^2 .$$

The same ripple dies more slowly on a higher background. Now measure its length by the dopant it contains. A distance $x$ holds the dose $s=\bar c x$ per unit area, so $kx=qs$ with $q=k/\bar c$, and

$$\gamma=Kq^2 .$$

The background has disappeared. In the coordinate $s$ the ripple decays as a temperature ripple does in a medium of constant diffusivity $K$. A higher concentration slows diffusion, but it also packs more dose into each length, and for the inverse-square law the two effects cancel. The cancellation holds at any amplitude, provided that the dose is counted in the right way.

### Equation, units and sign of the flux

The equation is

$$c_t=\left(\frac{K}{c^2}\,c_x\right)_x,\qquad c>0, \tag{1}$$

where subscripts denote partial derivatives. The concentration $c$ is in cm$^{-3}$ and $D$ in cm$^2$/s, so $K=Dc^2$ is in cm$^{-4}$ s$^{-1}$. A dose is in cm$^{-2}$, and $\sqrt{Kt}$ is therefore a dose. The profile is assumed to be smooth for $t>0$. The flux toward increasing $x$ is

$$J=-\frac{K}{c^2}\,c_x , \tag{2}$$

and (1) is the conservation law $c_t=-J_x$.

### The dose label

Define a function $s(x,t)$ by its two derivatives,

$$s_x=c,\qquad s_t=-J=\frac{K}{c^2}\,c_x . \tag{3}$$

Two prescribed derivatives belong to one function if the mixed derivatives agree. Here $(s_x)_t=c_t$ and $(s_t)_x=(Kc_x/c^2)_x$, which are equal by (1). Conservation of dopant is what makes the label exist.

An explicit form, with any fixed reference plane $x_0$, is

$$s(x,t)=\int_{x_0}^{x}c(x',t)\,dx'-\int_0^t J(x_0,t')\,dt' . \tag{4}$$

Its $x$ derivative is $c$. Its time derivative is

$$\int_{x_0}^{x}c_t\,dx'-J(x_0,t)=-J(x,t)+J(x_0,t)-J(x_0,t)=-J(x,t),$$

as required. The first integral is the dose between the reference plane and $x$. The second removes whatever has entered across the reference plane since $t=0$. If no flux crosses that plane, the second integral vanishes and $s$ is the ordinary cumulative dose.

A point of constant $s$ moves so that $s_x\,dx+s_t\,dt=0$, hence with velocity

$$\frac{dx}{dt}=-\frac{s_t}{s_x}=\frac{J}{c} .$$

This is the mean velocity of the dopant flow. The dose between two such moving points is constant, so $s$ follows the flux.

### Exchanging the variables

Since $s_x=c>0$, the label increases with $x$ at each time and the relation can be inverted. Let $X(s,t)$ be the position at which label $s$ sits, so that

$$X\big(s(x,t),t\big)=x . \tag{5}$$

Differentiate (5) with respect to $x$ at fixed $t$, once and then again:

$$X_s s_x=1,\qquad X_{ss}s_x^2+X_s s_{xx}=0 .$$

The first relation gives $X_s=1/s_x=1/c$. Inserted in the second, it gives $s_{xx}=-X_{ss}s_x^3$. Differentiating (5) with respect to $t$ at fixed $x$ gives $X_s s_t+X_t=0$, so

$$X_t=-\frac{s_t}{s_x} .$$

By (3), $s_t=Ks_{xx}/s_x^2$. Therefore

$$X_t=-\frac{K s_{xx}}{s_x^3}=-\frac{K}{s_x^3}\left(-X_{ss}s_x^3\right),$$

and the two minus signs cancel:

$$\boxed{X_t=K\,X_{ss},\qquad c=\frac1{X_s}.} \tag{6}$$

Position, as a function of dose and time, obeys the linear heat equation. Differentiating (6) with respect to $s$ shows that the volume per dopant atom, $v=X_s=1/c$, obeys it too:

$$v_t=K\,v_{ss} . \tag{7}$$

The same steps apply to a general diffusivity $D(c)$. Then $s_t=D\,s_{xx}$, and

$$X_t=-\frac{D s_{xx}}{s_x}=D\,s_x^2X_{ss}=D(c)\,c^2X_{ss} . \tag{8}$$

The coefficient $Dc^2$ is constant for the inverse-square law and for no other dependence on $c$. Within this exchange of variables, any other term in $D$ leaves the equation nonlinear.

### The converse and the freedom in the label

An implementation usually runs the other way: it solves a heat equation for $X$ and reads off $c$. To see which equations for $X$ are allowed, take an arbitrary smooth $X(s,t)$ with $X_s>0$ and set $c=1/X_s$. Derivatives at fixed $t$ and at fixed $x$ become

$$\partial_x=\frac1{X_s}\,\partial_s,\qquad \partial_t\big|_x=\partial_t\big|_s-\frac{X_t}{X_s}\,\partial_s .$$

The second rule holds because $s_t=-X_t/X_s$ at fixed $x$. Applied to $c=1/X_s$, it gives

$$c_t=-\frac{X_{st}}{X_s^2}+\frac{X_tX_{ss}}{X_s^3}=-\frac1{X_s}\,\partial_s\!\left(\frac{X_t}{X_s}\right).$$

For the flux term, $c_x=X_s^{-1}\partial_s(X_s^{-1})=-X_{ss}/X_s^3$. Multiplication by $K/c^2=KX_s^2$ gives

$$\frac{K}{c^2}c_x=-K\frac{X_{ss}}{X_s},\qquad \left(\frac{K}{c^2}c_x\right)_x=-\frac1{X_s}\,\partial_s\!\left(K\frac{X_{ss}}{X_s}\right).$$

The difference of the two results is

$$c_t-\left(\frac{K}{c^2}c_x\right)_x=-\frac1{X_s}\,\partial_s\!\left(\frac{X_t-KX_{ss}}{X_s}\right). \tag{9}$$

The left side vanishes if and only if the last bracket does not depend on $s$, that is, if

$$X_t=KX_{ss}+g(t)\,X_s \tag{10}$$

with some function $g$ of time alone. Every solution of the heat equation with $X_s>0$ therefore yields a positive solution of (1).

The function $g$ expresses a choice of zero for the label. Let $m=s+G(t)$ and $Y(m,t)=X(m-G,t)$. Then $Y_t=X_t-G'X_s$, while $Y_m=X_s$ and $Y_{mm}=X_{ss}$, so

$$Y_t=KY_{mm}-G'(t)\,Y_m . \tag{11}$$

A case that matters in practice is dose counted from a surface at $x=0$, $m=\int_0^x c\,dx'$. By (4) with $x_0=0$, $m=s+Q(t)$, where $Q=\int_0^tJ(0,t')\,dt'$ is the uptake through the surface. Hence $G=Q$, and the surface-counted dose obeys a heat equation with a drift term. The drift vanishes if the surface is sealed.

### Verification on a positive profile of finite amplitude

The heat equation (6) has the solution

$$X=\frac{s}{\bar c}+\frac{\alpha(t)}{q\bar c}\sin qs,\qquad \alpha=\alpha_0e^{-Kq^2t},\quad 0<\alpha_0<1 . \tag{12}$$

With $\theta=qs$ and $w=1+\alpha\cos\theta$, the concentration is

$$c=\frac1{X_s}=\frac{\bar c}{w} . \tag{13}$$

It is positive because $\alpha<1$. For small $\alpha$ it reduces to $\bar c(1-\alpha\cos kx)$, the ripple of the opening shifted by half a wavelength. For $\alpha=1/2$ it runs between $2\bar c/3$ and $2\bar c$, which is far from a weak ripple.

That (13) solves the nonlinear equation can be seen without using the general result. First the left side of (1). At fixed $x$ the label changes at the rate

$$s_t=-\frac{X_t}{X_s}=\frac{Kq\alpha\sin\theta}{w},$$

because $\alpha_t=-Kq^2\alpha$ gives $X_t=-Kq\alpha\sin\theta/\bar c$. The rate of change of $w$ at fixed $x$ is then

$$w_t=\alpha_t\cos\theta-\alpha q\,s_t\sin\theta=-Kq^2\alpha\left(\cos\theta+\frac{\alpha\sin^2\theta}{w}\right).$$

With $c_t=-\bar c\,w_t/w^2$ this becomes

$$c_t=\frac{\bar cKq^2\alpha}{w^3}\left(w\cos\theta+\alpha\sin^2\theta\right)=\frac{\bar cKq^2\alpha\,(\cos\theta+\alpha)}{w^3} .$$

The last step uses $w\cos\theta=\cos\theta+\alpha\cos^2\theta$ and $\cos^2\theta+\sin^2\theta=1$.

Now the right side. Since $\partial_x=c\,\partial_s$,

$$c_x=\frac{\bar c}{w}\cdot\frac{\bar c\,q\alpha\sin\theta}{w^2},\qquad \frac{K}{c^2}c_x=\frac{Kq\alpha\sin\theta}{w} .$$

A further $x$ derivative gives

$$\left(\frac{K}{c^2}c_x\right)_x=\frac{\bar c}{w}\,Kq^2\alpha\left(\frac{\cos\theta}{w}+\frac{\alpha\sin^2\theta}{w^2}\right)=\frac{\bar cKq^2\alpha\,(\cos\theta+\alpha)}{w^3} .$$

The two sides agree at every $\theta$ and every amplitude below one. The limit $\alpha\to1$ marks the edge of validity: the trough remains at $\bar c/2$, but the peak $\bar c/(1-\alpha)$ diverges.

### Sealed slab with an arbitrary positive start

Let a slab $0\le x\le L$ have sealed faces and total dose $M$. No flux crosses either face, so the faces keep the labels $0$ and $M$:

$$X(0,t)=0,\qquad X(M,t)=L .$$

The straight line $Ls/M$ satisfies both conditions. The remainder vanishes at both ends and has a sine series, each term of which decays by the heat equation:

$$X=\frac{Ls}{M}+\sum_{n\ge1}b_n\sin\frac{n\pi s}{M}\;e^{-n^2\pi^2Kt/M^2} . \tag{14}$$

The coefficients follow from the initial profile $c(x,0)$ and its cumulative dose $m_0(x)=\int_0^xc(x',0)\,dx'$. Substituting $s=m_0(x)$, $ds=c(x,0)\,dx$ in the usual sine integral gives

$$b_n=\frac2M\int_0^L\left(x-\frac{Lm_0(x)}{M}\right)\sin\frac{n\pi m_0(x)}{M}\;c(x,0)\,dx . \tag{15}$$

No inversion is needed at the start. None is needed at the end either: for a list of labels, (14) gives the depths and $c=1/X_s$ the concentrations. Terms with $n\gg M/(\pi\sqrt{Kt})$ are suppressed, so short times need more terms.

The profile stays positive. At an interior maximum of $v$ one has $v_{ss}\le0$, so (7) does not let the maximum grow; the same holds for a minimum with signs reversed. At a sealed face $c_x=0$, hence $v_s=0$, and no new extreme enters there. Thus $c$ stays between its initial extremes.

As an example, set $K=L=1$ and start from

$$c(x,0)=0.3+\exp\!\left[-\left(\frac{x-0.4}{0.15}\right)^2\right].$$

The dose is $M=0.5658$. At $t=0.004$ the first exponent in (14) is $\pi^2\times0.004/0.5658^2=0.123$. Forty terms of the series give a peak concentration of 1.007, down from 1.300. A direct solution of (1) in $x$, by finite volumes on 400 equal cells with implicit time stepping, gives the same peak. The two profiles differ by at most $1.9\times10^{-5}$ in these units.

## Part 2. A surface held at fixed concentration: gold in silicon

### Symbols and results carried over

The concentration $c(x,t)>0$ obeys $c_t=(Kc_x/c^2)_x$, with flux $J=-Kc_x/c^2$ toward increasing $x$. The label $s$ has $s_x=c$ and $s_t=-J$. The position $X(s,t)$ of label $s$, and $v=X_s=1/c$, both obey the heat equation with diffusivity $K$. For a surface at $x=0$ with uptake $Q(t)=\int_0^tJ(0,t')\,dt'$,

$$s=\int_0^xc\,dx'-Q(t),$$

so the surface sits at the moving label $s=-Q(t)$. Dose counted from the surface, $m=s+Q$, obeys $Y_t=KY_{mm}-Q'Y_m$, where $Y(m,t)$ is the position.

### Where the inverse-square law comes from

Gold dissolves in silicon mostly on lattice sites (Au$_s$) but moves fast as an interstitial (Au$_i$). In the kick-out reaction

$$\mathrm{Au}_i\rightleftharpoons\mathrm{Au}_s+\mathrm{I},$$

a gold interstitial takes a lattice site and releases a silicon self-interstitial I. Let $c$ be the concentration of Au$_s$, $c_0$ its solubility, $C_i$ that of Au$_i$ and $C_I$ that of I. The superscript eq marks equilibrium values. Local equilibrium of the reaction requires

$$\frac{c\,C_I}{C_i}=\frac{c_0\,C_I^{\rm eq}}{C_i^{\rm eq}} .$$

If interstitial gold is so mobile that $C_i=C_i^{\rm eq}$ throughout, then

$$C_I=C_I^{\rm eq}\,\frac{c_0}{c} . \tag{16}$$

The reaction produces Au$_s$ and I at the same net rate $R$. With no internal sinks for self-interstitials, $c_t=R$ and $\partial_tC_I=D_I\,\partial_x^2C_I+R$, so

$$c_t-\partial_tC_I=-D_I\,\partial_x^2C_I .$$

By (16), $\partial_tC_I=-(C_I/c)\,c_t$. The left side is therefore $(1+C_I/c)\,c_t$, and for $C_I\ll c$

$$c_t=-D_IC_I^{\rm eq}c_0\,\partial_x^2\!\left(\frac1c\right)=\left(\frac{D_IC_I^{\rm eq}c_0}{c^2}\,c_x\right)_x . \tag{17}$$

The sign changes because $\partial_x(1/c)=-c_x/c^2$. Thus

$$K=D_IC_I^{\rm eq}c_0 .$$

The flux in this equation is $J=K\,\partial_x(1/c)=D_I\,\partial_xC_I$, the flux of self-interstitials with its sign reversed. Substitutional gold can accumulate as fast as self-interstitials escape to the surface. The velocity $J/c$ of a label is consequently a bookkeeping velocity; substitutional atoms do not travel with it.

### Half-space solution

Let the crystal fill $x>0$, with uniform initial background $c_b$ and a surface held at $c_0$:

$$c(x,0)=c_b,\qquad c(0,t)=c_0,\qquad 0<c_b<c_0 .$$

Write $v_0=1/c_0$ and $v_b=1/c_b$. Initially $s=c_bx$, so $X(s,0)=v_bs$ for $s>0$. The data contain no dose scale, and $\sqrt{Kt}$ is the dose that the equation supplies. This suggests

$$v=f(z),\qquad z=\frac{s}{2\sqrt{Kt}},\qquad Q=2a\sqrt{Kt}, \tag{18}$$

with a number $a$ to be found. Since $z_t=-z/(2t)$ and $z_s=1/(2\sqrt{Kt})$, the equation $v_t=Kv_{ss}$ becomes

$$-\frac{z}{2t}f'=\frac{1}{4t}f''\quad\Longrightarrow\quad f''+2zf'=0 .$$

Hence $f'$ is proportional to $e^{-z^2}$. The solution that tends to $v_b$ for $z\to\infty$ is

$$v=v_b-B\,\mathrm{erfc}\,z,\qquad \mathrm{erfc}\,z=\frac{2}{\sqrt\pi}\int_z^\infty e^{-u^2}du . \tag{19}$$

The surface is at $z=-a$, where $v=v_0$. With $\mathrm{erfc}(-a)=1+\mathrm{erf}\,a$,

$$B=\frac{v_b-v_0}{1+\mathrm{erf}\,a} . \tag{20}$$

To obtain the depth, use

$$\frac{d}{dz}\left(\frac{e^{-z^2}}{\sqrt\pi}-z\,\mathrm{erfc}\,z\right)=-\frac{2ze^{-z^2}}{\sqrt\pi}-\mathrm{erfc}\,z+\frac{2ze^{-z^2}}{\sqrt\pi}=-\mathrm{erfc}\,z .$$

Integrating $X_s=v$ with $ds=2\sqrt{Kt}\,dz$ then gives

$$X=2\sqrt{Kt}\left[v_bz+B\left(\frac{e^{-z^2}}{\sqrt\pi}-z\,\mathrm{erfc}\,z\right)\right]. \tag{21}$$

An added function of time is excluded, because $X_t=KX_{ss}$ would require its derivative to vanish and the initial condition $X=v_bs$ would then set it to zero. To see that (21) itself obeys the heat equation, call the square bracket $h(z)$. Then

$$X_t=\sqrt{\frac Kt}\,(h-zh')=\sqrt{\frac Kt}\,\frac{Be^{-z^2}}{\sqrt\pi},\qquad KX_{ss}=\frac12\sqrt{\frac Kt}\,h''=\sqrt{\frac Kt}\,\frac{Be^{-z^2}}{\sqrt\pi} .$$

The number $a$ follows from the condition that the surface stays at $x=0$, that is, $h(-a)=0$:

$$-v_ba+\frac{Be^{-a^2}}{\sqrt\pi}+aB\,(1+\mathrm{erf}\,a)=0 .$$

By (20) the last term is $a(v_b-v_0)$, so $v_b$ cancels and $Be^{-a^2}/\sqrt\pi=av_0$. Inserting $B$ once more gives

$$\boxed{\sqrt\pi\,a\,e^{a^2}(1+\mathrm{erf}\,a)=\frac{c_0}{c_b}-1 .} \tag{22}$$

For $a>0$ each factor on the left that depends on $a$ increases with it, and the product runs from zero to infinity. There is one positive root, which a bracketing root finder locates safely. Equations (19) to (22) give the profile as pairs $(X,1/v)$ for $z\ge-a$.

Two limits show the content of (22). If $c_b$ is close to $c_0$, then $a\simeq(c_0/c_b-1)/\sqrt\pi$, and to leading order

$$Q\simeq2(c_0-c_b)\sqrt{\frac{Dt}{\pi}},\qquad D=\frac{K}{c_0^2},$$

the uptake for constant diffusivity. If $c_b\ll c_0$, then $2\sqrt\pi\,a\,e^{a^2}\simeq c_0/c_b$, so that $a^2$ grows as $\ln(c_0/c_b)$ to leading order. The approach is slow: $a^2/\ln(c_0/c_b)$ is 0.61 at $c_0/c_b=10^2$, 0.76 at $10^4$ and 0.86 at $10^8$, so numbers should be taken from (22) itself. The uptake at fixed time then increases without bound, though slowly, as $c_b\to0$. The half-space solution needs a positive background; in a nearly gold-free wafer the finite thickness has to enter.

### Worked example

A silicon wafer 700 µm thick carries gold films on both faces and is held near 1000 °C for one hour. By symmetry each half, 350 µm deep, can be treated separately. The inputs are rough typical values:

- solubility $c_0=1\times10^{16}$ cm$^{-3}$,
- background $c_b=2\times10^{15}$ cm$^{-3}$,
- transport product $D_IC_I^{\rm eq}=3\times10^6$ cm$^{-1}$ s$^{-1}$,
- time $t=3600$ s.

They give

$$K=3\times10^6\times10^{16}=3\times10^{22}\ \mathrm{cm^{-4}\,s^{-1}},$$

$$\sqrt{Kt}=\sqrt{1.08\times10^{26}}\ \mathrm{cm^{-2}}=1.039\times10^{13}\ \mathrm{cm^{-2}} .$$

The diffusivity is $3.0\times10^{-10}$ cm$^2$/s at the surface and 25 times larger, $7.5\times10^{-9}$ cm$^2$/s, in the background. The right side of (22) is $5-1=4$, and its root is $a=0.7506$. The uptake of substitutional gold per face is

$$Q=2\times0.7506\times1.039\times10^{13}=1.56\times10^{13}\ \mathrm{cm^{-2}} .$$

For the profile, (20) gives $Bc_0=2.337$, and the length unit is $\sqrt{Kt}/c_0=10.39$ µm. The concentration has fallen to $c_0/2$ where $v=2v_0$, that is, where $\mathrm{erfc}\,z=(5-2)/2.337=1.284$. Equation (21) places this point at 15.0 µm. Further points are:

| Depth (µm) | $c$ (10$^{15}$ cm$^{-3}$) |
|---:|---:|
| 5 | 7.37 |
| 10 | 5.91 |
| 20 | 4.38 |
| 50 | 2.82 |
| 100 | 2.19 |
| 200 | 2.01 |

A direct finite-volume solution of (1), started from the uniform background and sealed at the midplane, gives the same entries and the same uptake to the digits shown. It used 400 cells, refined toward the surface, and implicit time stepping. Its largest departure from the mapped profile is $1.3\times10^{-6}c_0$. That figure measures the agreement of two solutions of one model; the inputs are far less certain.

### What happens if the drift term is dropped

Suppose that the dose $m$ counted from the surface is put into a plain heat equation, with $v=v_0$ at $m=0$. The solution would be

$$v=v_b-(v_b-v_0)\,\mathrm{erfc}\frac{m}{2\sqrt{Kt}} .$$

Since $\int_0^\infty\mathrm{erfc}\,u\,du=1/\sqrt\pi$, the depth at large $m$ would be $Y=v_bm-(v_b-v_0)\,2\sqrt{Kt/\pi}$. The uptake is the dose in excess of the background, $m-c_bY$, which gives

$$Q_{\rm wrong}=\left(1-\frac{c_b}{c_0}\right)\frac{2}{\sqrt\pi}\sqrt{Kt}=0.8\times1.128\times1.039\times10^{13}=9.4\times10^{12}\ \mathrm{cm^{-2}} .$$

This is 40 % below the correct value. The error does not fade with time, because both expressions grow as $\sqrt t$. The wrong profile also contradicts itself: the uptake read from its surface flux, $2c_0(v_b-v_0)\sqrt{Kt/\pi}=4.7\times10^{13}$ cm$^{-2}$, is three times the correct value. Without the drift term, content and flux no longer balance.

### Effects left out, for the same numbers

**Vacancies.** Gold can also enter lattice sites by Au$_i$ + V $\rightleftharpoons$ Au$_s$, where V is a vacancy. With $C_i=C_i^{\rm eq}$, local equilibrium gives $C_V=C_V^{\rm eq}c/c_0$. Each new Au$_s$ consumes a vacancy, so, with vacancy storage neglected, vacancy supply adds $D_V\,\partial_x^2C_V$ to $c_t$. The diffusivity becomes

$$D=\frac{K}{c_0^2}\left[\left(\frac{c_0}{c}\right)^2+r\right],\qquad r=\frac{D_VC_V^{\rm eq}}{D_IC_I^{\rm eq}} .$$

The added constant spoils the linear mapping, since $Dc^2$ is no longer constant. The ratio $r$ is poorly known near 1000 °C. Finite-volume solutions with this $D$ raise the uptake by 4 % for $r=0.2$ and by 17 to 18 % for $r=1$.

**Storage of self-interstitials.** The product $D_IC_I^{\rm eq}$ is better known than its factors. Taking $D_I=10^{-6}$ cm$^2$/s implies $C_I^{\rm eq}=3\times10^{12}$ cm$^{-3}$. In the background (16) gives $C_I=5C_I^{\rm eq}$, so $C_I/c=0.0075$. A finite-volume solution of the two coupled equations for $c$ and $C_I$, with a fast but finite kick-out rate and $C_I=C_I^{\rm eq}$ at the start, gives 2 % more uptake than (17). This includes the initial burst of kick-out that raises $C_I$ in the bulk. When $C_I^{\rm eq}/c_0$ is lowered from $3\times10^{-4}$ to $10^{-5}$ at fixed $D_IC_I^{\rm eq}$, the difference shrinks to 0.07 %, which supports the reduction to (17). A $D_I$ ten times smaller, at fixed $D_IC_I^{\rm eq}$, would raise $C_I/c$ in the background to about 0.07 and the uptake by about 20 %, an increase that comes from the initial burst; the storage term would then need to be kept.

**Supply of interstitial gold.** Take $D_i=7\times10^{-5}$ cm$^2$/s and $C_i^{\rm eq}=5\times10^{14}$ cm$^{-3}$ as rough values for Au$_i$. It crosses the half wafer in about $(0.035\ \mathrm{cm})^2/D_i\approx18$ s, short against one hour. At the end of the anneal the uptake rate is $Q'=Q/(2t)$. Carrying this flux over the full 350 µm would lower $C_i$ by $Q'\times0.035\ \mathrm{cm}/(D_iC_i^{\rm eq})$ relative to its equilibrium value, which is 0.2 %. The conclusion does not hinge on the chosen $D_i$: a value ten times smaller, which is also plausible, gives a crossing time of about 3 minutes and a lowering of 2 %, both still small. The interstitial gold itself is not counted in $Q$. At the rough $C_i^{\rm eq}$ used here it amounts to $5\times10^{14}\times0.035=1.75\times10^{13}$ cm$^{-2}$ in each half wafer, about as much as $Q$, so $Q$ must not be read as the total gold content gained during the anneal.

**The second face.** At the midplane the one-face solution exceeds the background by about $10^{-6}$ of $c_b$. For this background and time the half-space formula is adequate.

**Dislocations.** These absorb self-interstitials inside the crystal. For a dislocation density $\rho$ the loss rate is roughly $\rho D_I(C_I-C_I^{\rm eq})$, with a geometric factor omitted (about 0.6 for a core radius near 1 nm at the densities considered here), and gold fills in at the same rate. In the background this amounts to $3\times10^6\times4\times3600\,\rho=4.3\times10^{10}\rho$ over the anneal, with $\rho$ in cm$^{-2}$ and the result in cm$^{-3}$. It reaches 1 % of $c_b$ at $\rho\approx500$ cm$^{-2}$, or at about 800 cm$^{-2}$ with the geometric factor included; summed over the half wafer, 1 % of $c_b$ is already about 5 % of $Q$. The model therefore applies to dislocation-free material. With abundant sinks $C_I$ stays at $C_I^{\rm eq}$, (16) gives $c=c_0$ wherever interstitial gold has reached its equilibrium concentration, and the inverse-square law is lost.

**Carriers and temperature.** The solubility is about $10^{-3}$ of the intrinsic carrier density, roughly $10^{19}$ cm$^{-3}$, so gold hardly shifts the Fermi level. Temperature matters much more. With rough activation energies of 4.8 eV for $D_IC_I^{\rm eq}$ and 1.8 eV for $c_0$, a furnace 10 K too hot raises the uptake by about 35 %, with time and background held fixed.

### How the model stands to a real wafer

Kick-out is the accepted main path for gold in dislocation-free silicon at such temperatures, and the inputs lie in the rough range of that case. The background is about what saturation near 900 °C would leave. Among the least certain inputs are $D_I$ and $r$. The surfaces are assumed to be ideal sinks for self-interstitials and to hold gold at its solubility from the first moment. Among the effects sized here for dislocation-free material, a temperature error of 10 K moves the uptake most, followed by the vacancy path if $r$ is near one; storage of self-interstitials would weigh as much as the vacancy path, or slightly more, if $D_I$ were ten times smaller than assumed. With the other inputs as listed, a temperature error of 10 K either way and $r$ between zero and one give an uptake of substitutional gold from about $1.1\times10^{13}$ to $2.4\times10^{13}$ cm$^{-2}$ per face, with a steep profile over the first 20 µm and a long tail where the lower concentration makes diffusion faster.
